\section*{Magnetization and Dead Layer from the Moments of Two Films}

\section{Problem}

Two ferromagnetic films are deposited in the same way, but for different times. Their nominal thicknesses, obtained from the deposition rate, are $t_1=1.0$ nm and $t_2=1.5$ nm. A magnetometer measures the saturated moment of each sample. Divided by the sample area, the moments are $m_1=0.72$ mA and $m_2=1.32$ mA. The unit is correct: a moment in A\,m$^2$ divided by an area in m$^2$ gives amperes.

(a) Which magnetization $M_s$ should a micromagnetic model use, and what thickness of material appears to carry no moment? (b) What do the data say about the structure of the interface? (c) How accurate are the two values, and how much of the apparent loss could be thermal?

\section{First estimate by scaling}

If the whole nominal thickness were magnetized uniformly, the areal moment would scale as $m\propto t$, and $m/t$ would be the magnetization:
\begin{align}
\frac{m_1}{t_1}&=\frac{0.72\times10^{-3}\ \text{A}}{1.0\times10^{-9}\ \text{m}}=7.2\times10^5\ \text{A/m},\\
\frac{m_2}{t_2}&=\frac{1.32\times10^{-3}\ \text{A}}{1.5\times10^{-9}\ \text{m}}=8.8\times10^5\ \text{A/m}.
\end{align}
This suggests a magnetization near $8\times10^5$ A/m, but the two values disagree. The thickness grows by a factor 1.5 and the moment by $1.32/0.72=1.83$. A moment that grows faster than the thickness is what one expects if a fixed amount of moment is missing from each film.

\section{Solution}

\subsection{The straight line}

Let $z$ be the depth measured from the lower interface. By definition,
\begin{equation}
m(t)=\int_0^t M(z)\,dz .
\end{equation}
Take first a layer of thickness $t_d$ with no moment, followed by material of magnetization $M_s$. For $t>t_d$,
\begin{equation}
m(t)=\int_0^{t_d}0\,dz+\int_{t_d}^{t}M_s\,dz=M_s(t-t_d).
\label{line}
\end{equation}
We assume that $M_s$ and $t_d$ are the same in both films. Subtracting the two equations removes $t_d$:
\begin{equation}
m_2-m_1=M_s(t_2-t_d)-M_s(t_1-t_d)=M_s(t_2-t_1).
\end{equation}
Therefore
\begin{equation}
M_s=\frac{m_2-m_1}{t_2-t_1}
=\frac{0.60\times10^{-3}\ \text{A}}{0.5\times10^{-9}\ \text{m}}
=1.2\times10^6\ \text{A/m}.
\end{equation}
Solving Eq.~(\ref{line}) for $t_d$ in the first film gives
\begin{equation}
t_d=t_1-\frac{m_1}{M_s}=1.0\ \text{nm}-0.6\ \text{nm}=0.4\ \text{nm}.
\end{equation}
The magnetic thicknesses $t_{\rm mag}=t-t_d$ are 0.60 and 1.10 nm.

Two points fix two parameters, so they cannot test whether the relation is a straight line. A third film can, within the errors. For a nominal thickness of 2.0 nm the model predicts $m=M_s(2.0-0.4)\ \text{nm}=1.92$ mA. With the independent uncertainties assumed below, the comparison with this prediction has a standard error of 0.09 mA, so it reveals only large departures from the line.

\subsection{What the intercept means}

The interface need not be sharp. Suppose that $M(z)$ rises in some way and reaches $M_s$ at a depth $w$, and that this profile does not change as the film grows. For $t\ge w$, add and subtract $M_s$ under the integral:
\begin{equation}
m(t)=M_st-\int_0^w[M_s-M(z)]\,dz
=M_s(t-t_d),\qquad
t_d=\int_0^w\left[1-\frac{M(z)}{M_s}\right]dz .
\end{equation}
The intercept is thus an equivalent thickness: the missing areal moment divided by $M_s$. A deficit at the upper interface adds to it in the same way if it moves with the surface unchanged.

For a linear ramp $M=M_sz/w$,
\begin{equation}
t_d=\int_0^w\left(1-\frac zw\right)dz=w-\frac w2=\frac w2 .
\end{equation}
A ramp 0.8 nm wide therefore gives the same two moments, 0.72 and 1.32 mA, as a sharp dead layer of 0.4 nm. The data establish the missing moment, not its distribution. A film well below the ramp width can separate the two cases, provided that it is still continuous and ferromagnetic; close to 0.8 nm the two moments nearly coincide. At $t=0.5$ nm the sharp layer gives $M_s(0.5-0.4)\ \text{nm}=0.120$ mA, whereas the ramp gives $M_st^2/(2w)=0.188$ mA. The difference of 0.068 mA is only about one standard error if the line is drawn through the two original films with the uncertainties assumed below. A clear decision needs smaller errors or more films.

The analysis fails if the disturbed zone extends through the films. Take $M=M_s(1-e^{-z/\lambda})$ with $\lambda=0.4$ nm, whose total deficit in a thick film is also $M_s\lambda$. Integration gives
\begin{equation}
m(t)=M_s\left[t-\lambda\left(1-e^{-t/\lambda}\right)\right],
\end{equation}
or 0.759 and 1.331 mA. The two-film formulas then return $1.144\times10^6$ A/m and 0.336 nm. The magnetization is about 5\% too low, and the dead thickness is 0.064 nm too small, because the thinner film has not yet accumulated the full deficit.

\subsection{Measurement errors}

Let $\Delta t=t_2-t_1$. Differentiating $M_s\Delta t=m_2-m_1$ gives
\begin{equation}
\Delta t\,\delta M_s+M_s(\delta t_2-\delta t_1)=\delta m_2-\delta m_1 .
\end{equation}
With $\epsilon_i=\delta m_i-M_s\delta t_i$, this becomes $\delta M_s=(\epsilon_2-\epsilon_1)/\Delta t$. Differentiating $m_1=M_s(t_1-t_d)$ gives
\begin{equation}
\delta m_1=(t_1-t_d)\,\delta M_s+M_s(\delta t_1-\delta t_d).
\end{equation}
Solve for $\delta t_d$, insert $\delta M_s$, and use $t_1-t_d+\Delta t=t_2-t_d$:
\begin{equation}
\delta t_d=\frac{(t_1-t_d)\delta M_s-\epsilon_1}{M_s}
=\frac{(t_1-t_d)\epsilon_2-(t_2-t_d)\epsilon_1}{M_s\Delta t}.
\label{dtd}
\end{equation}
For independent errors, squares add. With $s_i^2=\sigma_{m,i}^2+M_s^2\sigma_{t,i}^2$,
\begin{align}
\sigma_M&=\frac{\sqrt{s_1^2+s_2^2}}{\Delta t},\\
\sigma_{t_d}&=\frac{\sqrt{(t_2-t_d)^2s_1^2+(t_1-t_d)^2s_2^2}}{M_s\Delta t}.
\end{align}
Choose uncertainties of 2\% in each moment and 0.02 nm in each thickness. Then $s_1=0.0280$ mA and $s_2=0.0357$ mA, so that
\begin{align}
\sigma_M&=\frac{\sqrt{0.0280^2+0.0357^2}\ \text{mA}}{0.5\ \text{nm}}
=0.09\times10^6\ \text{A/m},\\
\sigma_{t_d}&=\frac{\sqrt{(1.10\times0.0280)^2+(0.60\times0.0357)^2}}{0.60}\ \text{nm}
=0.06\ \text{nm}.
\end{align}
The last denominator is $M_s\Delta t=0.60$ mA. Small errors in the data thus become 8\% of $M_s$ and 16\% of $t_d$, because both results depend on a difference between two similar films. A wider range of thickness reduces $\sigma_M$ in proportion to $1/\Delta t$ if $s_1$ and $s_2$ stay fixed.

Common errors act differently. A wrong area, shared by both samples, multiplies both moments by one factor; it rescales $M_s$ and leaves $t_d=t_1-m_1/M_s$ unchanged. A common offset $b$ in the moments has $\epsilon_1=\epsilon_2=b$. It leaves $M_s$ unchanged, and Eq.~(\ref{dtd}) gives $\delta t_d=-b/M_s$.

The substrate can produce such an offset. Silicon with a rough susceptibility $\chi=-4\times10^{-6}$ and a thickness of 0.5 mm has, at 1 T, an areal moment $\chi dB/\mu_0=-1.59$ mA. This is larger in size than the moment of either film. If 1\% of it remains after subtraction, $b=-0.0159$ mA and $t_d$ is overestimated by 0.013 nm.

\subsection{Thermal loss}

The moments are read at 300 K, where spin waves reduce them. For free spins at both surfaces, the standing waves across the film have wave numbers $p\pi/t_{\rm mag}$, $p=0,1,2,\ldots$. With in-plane wave number $k$, the magnon energy is
\begin{equation}
E=E_p+Dk^2,\qquad
E_p=g\mu_BB+D\left(\frac{p\pi}{t_{\rm mag}}\right)^2,\qquad
D=\frac{2g\mu_BA}{M_s}.
\end{equation}
Here $A$ is the exchange stiffness and $B$ is a field that represents the gap. Dipolar dispersion and magnon interactions are omitted. Each magnon removes a moment $g\mu_B$. The number per area in branch $p$ follows from the Bose distribution and $dE=2Dk\,dk$:
\begin{align}
n_p&=\int_0^\infty\frac{k\,dk}{2\pi}\frac1{e^{E/k_BT}-1}
=\frac1{4\pi D}\int_{E_p}^{\infty}\frac{dE}{e^{E/k_BT}-1}\nonumber\\
&=-\frac{k_BT}{4\pi D}\ln\left(1-e^{-E_p/k_BT}\right).
\end{align}
The last step uses the antiderivative $k_BT\ln(1-e^{-E/k_BT})$, which vanishes at the upper limit.

With $g=2$ and a rough $A=15$ pJ/m, $D=2.89$ meV\,nm$^2$, while $k_BT=25.9$ meV. At $B=1$ T the summed losses $g\mu_B\sum_pn_p$ are 0.0720 and 0.0784 mA for the two magnetic thicknesses. As a test, explicit sums over the modes of simple-cubic slabs with the same thicknesses and a spacing of 0.1 nm give 0.0723 and 0.0788 mA. This confirms the integral, not the continuum model for films only a few atomic layers thick. In a bcc(001) slab all nearest-neighbour bonds join adjacent layers, so the surfaces lower the in-plane stiffness. For a lattice constant of 0.286 nm, 4 and 8 layers (0.57 and 1.14 nm) and the same bulk $D$, the losses at 1 T are 0.101 and 0.099 mA with nearest-neighbour exchange only, and 0.090 and 0.093 mA with a second-neighbour exchange half as large. The continuum formula gives 0.072 and 0.079 mA for these thicknesses.

The two losses are nearly equal because $E_0$ does not contain the thickness, and the higher branches cost an exchange energy of at least $D(\pi/t_{\rm mag})^2$, about 79 meV in the thinner film and 24 meV in the thicker one. At 1 T these branches carry 1\% and 9\% of the loss, because the small gap $E_0\ll k_BT$ makes the lowest branch dominant. A nearly constant loss changes the intercept much more than the slope, so it imitates a dead layer. Adding the losses back, with $t_{\rm mag}$ adjusted self-consistently and $D$ held fixed, gives $M_s=1.21\times10^6$ A/m and $t_d=0.35$ nm. For a gap field of 0.1 T the magnetization is the same to this accuracy and $t_d=0.32$ nm. In this model, with $A=15$ pJ/m, 0.05 to 0.08 nm of the apparent 0.4 nm is thermal, which is comparable with the measurement uncertainty. The result depends on the rough value of the stiffness: with $A=10$ pJ/m the range is 0.075 to 0.112 nm. The omitted effects shift it by similar amounts. At $A=15$ pJ/m, the bcc slabs give about 0.07 to 0.13 nm, a stiffness $D$ softened in proportion to the reduced moment gives 0.06 to 0.10 nm, and dipolar terms for in-plane magnetization, with $B$ the applied field, give 0.05 to 0.06 nm. The thermal part is thus known only to about a factor of two.

The thermal part of the intercept is not a layer without moment. It lowers the magnetization throughout the film. With $A=15$ pJ/m and a gap field of 1 T, the magnetic thicknesses become $t-0.347$ nm, and the mean magnetizations at 300 K are $1.10\times10^6$ and $1.15\times10^6$ A/m in the two films, below the slope of $1.2\times10^6$ A/m. The slope is thus the right input for a room-temperature micromagnetic model only as far as this thermal part can be neglected. In every case the product of magnetization and magnetic thickness must equal the measured $m$.

\section{Comparison of the estimate and the solution}

Dividing Eq.~(\ref{line}) by $t$ shows what the scaling estimate measured:
\begin{equation}
\frac mt=M_s\left(1-\frac{t_d}{t}\right).
\end{equation}
Relative to $M_s$, it is low by $t_d/t$: 40\% for the first film and 27\% for the second. The error falls below 5\% when $t>t_d/0.05=8$ nm. At the other end, Eq.~(\ref{line}) itself fails for $t<t_d$, where it would give a negative moment.

The difference matters in a micromagnetic calculation. Both descriptions have the same areal moment and hence the same energy in a uniform applied field. Their magnetostatic energies differ. In a wide film magnetized along its normal, the demagnetizing field is $-M$; at the centre of a disc of radius 1 $\mu$m and magnetic thickness 0.60 nm its size is $0.9997\,M_s$, and its average over the disc, which fixes the energy, is $0.998\,M_s$. For a sharp dead layer that accounts for all of $t_d$, the energy per area is therefore
\begin{equation}
u=\frac{\mu_0}{2}M_s^2t_{\rm mag}=\frac{\mu_0m^2}{2t_{\rm mag}},
\end{equation}
where $M_s=m/t_{\rm mag}$ was used. This gives 0.543 and 0.995 mJ/m$^2$. Spreading the same moment over the nominal thickness replaces $t_{\rm mag}$ by $t$ and gives 0.326 and 0.730 mJ/m$^2$, lower by the factors 0.60 and 0.73. A perpendicular interface anisotropy deduced by balancing this energy would inherit the error. The formula holds for wide films only. For a disc of radius 15 nm and thickness 0.60 nm, the mean demagnetizing factor along the normal is 0.94, and the energy difference between normal and in-plane magnetization is 0.91 of $u$.

The interface profile matters here as well, because the energy contains $\int M^2dz$ and not $\int M\,dz$. For the linear ramp this integral is $M_s^2(t-w+w/3)$. In the first film the bracket is 0.47 nm, compared with 0.60 nm for the sharp layer, although the moments agree.

The parameters lie in the rough range of CoFeB films between tantalum and magnesium oxide, which serve as storage layers in magnetic memory. There, intermixing with tantalum can suppress part of the moment. The assumption most open to doubt is that films of different thickness have the same interface profile and composition, particularly after annealing. The exponential profile above illustrates a different failure, in which both films share one profile but it is too wide for them; the errors were 5\% in $M_s$ and 0.06 nm in $t_d$ for that chosen tail. A series of several thicknesses, all given the same heat treatment, can reveal that failure as curvature in $m(t)$, but only if it includes thin enough films and the errors are small enough. With the uncertainties assumed above, five equally spaced films from 1 to 3 nm would not show it: the moments of the exponential profile stay within about 0.3 standard errors of a straight line fitted with weights $1/s_i^2$. A profile that changes with thickness can escape this test. If the missing thickness were $a+ct$, with constants $a$ and $c$, the moment would be $m=M_s[(1-c)t-a]$. This is still a straight line, but its slope is $(1-c)M_s$ instead of $M_s$.

\section*{Calculated quantities}
\begin{verbatim}
Nominal thicknesses: 1.0, 1.5 nm
Areal moments: 0.72, 1.32 mA
Thickness difference: 0.5 nm
Moment difference: 0.60 mA
Inferred magnetization Ms: 1.200e+06 A/m
Inferred equivalent dead thickness td: 0.400 nm
Magnetic thicknesses: 0.60, 1.10 nm
Naive m/t: 7.20e+05, 8.80e+05 A/m
Integrated sharp profile: 0.720, 1.320 mA
Linear ramp width: 0.80 nm
Integrated ramp profile: 0.720, 1.320 mA
Thin test film: 0.5 nm
Thin film, sharp / ramp: 0.120 / 0.188 mA
Third film: 2.0 nm, predicted moment 1.92 mA
Exponential tail length: 0.40 nm
Tail moments: 0.759, 1.331 mA
Tail case inferred Ms: 1.144e+06 A/m
Tail case inferred td: 0.336 nm
Moment uncertainty, each film: 2.0 %
Thickness uncertainty, each film: 0.020 nm
Combined errors s1, s2: 0.0280, 0.0357 mA
Propagated uncertainty of Ms: 9.07e+04 A/m
Propagated uncertainty of td: 0.062 nm
Sampled uncertainty of Ms: 9.18e+04 A/m
Sampled uncertainty of td: 0.063 nm
Silicon susceptibility (rough): -4.0e-06 (dimensionless)
Substrate thickness: 0.50 mm; field: 1.0 T
Substrate areal moment: -1.59 mA
One percent residual: -0.0159 mA
Resulting shift of td: 0.0133 nm
Disc radius for field test: 1.0 um
Central demagnetizing field / Ms: 0.99970
Magnetostatic energy, magnetic thickness: 0.543, 0.995 mJ/m2
Magnetostatic energy, nominal thickness: 0.326, 0.730 mJ/m2
Nominal / magnetic energy ratios: 0.600, 0.733
Temperature: 300 K; exchange: 15.0 pJ/m
Magnon stiffness D: 2.894 meV nm2
Thermal energy: 25.85 meV
Lattice magnon losses at 1 T: 0.0723, 0.0788 mA
Formula magnon losses at 1 T: 0.0720, 0.0784 mA
Gap 0.1 T, self-consistent losses: 0.1029, 0.1101 mA
Gap 0.1 T, low-temperature Ms: 1.214e+06 A/m
Gap 0.1 T, low-temperature td: 0.322 nm
Gap 1.0 T, self-consistent losses: 0.0724, 0.0793 mA
Gap 1.0 T, low-temperature Ms: 1.214e+06 A/m
Gap 1.0 T, low-temperature td: 0.347 nm
\end{verbatim}
